## How a symmetry operation acts on an exciton

**Q:** You want to attach a symmetry label to an exciton that carries momentum. A momentum picks out a direction, so a rotation turns the exciton into a different one. What is left to label?

**A:** What is left is the set of operations that return the momentum to itself. Let $\mathbf Q$ be the exciton momentum and $R$ a point operation of the crystal. The operations with

$$R\mathbf Q=\mathbf Q+\mathbf G,$$

where $\mathbf G$ is a reciprocal lattice vector, form the little group $G_{\mathbf Q}$. They map states of momentum $\mathbf Q$ into states of momentum $\mathbf Q$. Any other $R$ maps the exciton to a partner at $R\mathbf Q$ with the same energy.

At $\mathbf Q=0$ the little group is the whole point group. At a general $\mathbf Q$ of a three-dimensional crystal it contains the identity alone, and spatial symmetry then gives no label.

I assume a symmorphic space group with every atom on a lattice point. Lattice translations multiply the whole block at $\mathbf Q$ by one phase, so the point operations carry all the information. Nonsymmorphic crystals bring extra phases at the zone boundary, which I do not treat.

**Q:** Start with one electron. Why should a rotated Bloch state be a Bloch state at all?

**A:** Define $(U_R\phi)(\mathbf r)=\phi(R^{-1}\mathbf r)$ and the translation $(T_{\mathbf a}\phi)(\mathbf r)=\phi(\mathbf r-\mathbf a)$. A Bloch state obeys $T_{\mathbf a}\psi_{n\mathbf k}=e^{-i\mathbf k\cdot\mathbf a}\psi_{n\mathbf k}$. Rotating and then translating by $\mathbf a$ equals translating by $R^{-1}\mathbf a$ and then rotating. Hence

$$T_{\mathbf a}U_R\psi_{n\mathbf k}=U_RT_{R^{-1}\mathbf a}\psi_{n\mathbf k}
=e^{-i\mathbf k\cdot R^{-1}\mathbf a}U_R\psi_{n\mathbf k}
=e^{-i(R\mathbf k)\cdot\mathbf a}U_R\psi_{n\mathbf k}.$$

The rotated state has momentum $R\mathbf k$. Take a set of bands closed under the symmetry, meaning that no degenerate multiplet is cut. The rotated state is then a combination of the states of that set at $R\mathbf k$:

$$U_R\psi_{n\mathbf k}=\sum_m\psi_{m,R\mathbf k}\,D^{\mathbf k}_{mn}(R),\qquad
D^{\mathbf k}_{mn}(R)=\langle\psi_{m,R\mathbf k}|U_R|\psi_{n\mathbf k}\rangle .$$

The matrix $D^{\mathbf k}(R)$ is unitary because $U_R$ preserves inner products. I use the periodic gauge $\psi_{n,\mathbf k+\mathbf G}=\psi_{n\mathbf k}$. Otherwise the phases of the states, and their mixing within a set, are arbitrary.

**Q:** An exciton has an electron and a missing electron. Why should the missing one transform differently?

**A:** Because it is made by an annihilation operator. The operator $c^\dagger_{n\mathbf k}$ creates $\psi_{n\mathbf k}$, so it transforms as the state does:

$$U_Rc^\dagger_{n\mathbf k}U_R^{-1}=\sum_m D^{\mathbf k}_{mn}(R)\,c^\dagger_{m,R\mathbf k}.$$

The Hermitian conjugate of this equation is

$$U_Rc_{n\mathbf k}U_R^{-1}=\sum_m D^{\mathbf k}_{mn}(R)^*\,c_{m,R\mathbf k}.$$

The conjugate valence factor comes from this line.

**Q:** Then put the two together. I want to see where each index goes.

**A:** Write the exciton as

$$|S,\mathbf Q\rangle=\sum_{\mathbf k cv}A_{cv}(\mathbf k)\,c^\dagger_{c,\mathbf k+\mathbf Q}c_{v\mathbf k}|0\rangle .$$

This is the Tamm–Dancoff form, with excitations from filled to empty states and no de-excitations. The ground state $|0\rangle$ is a closed shell. It returns to itself under $U_R$, up to a possible phase. I divide that phase out, so exciton labels are relative to the ground state. Insert $U_R^{-1}U_R$ between the operators:

$$U_R|S,\mathbf Q\rangle=\sum_{\mathbf k cv}\sum_{c'v'}
D^{\mathbf k+\mathbf Q}_{c'c}(R)\,A_{cv}(\mathbf k)\,D^{\mathbf k}_{v'v}(R)^*\,
c^\dagger_{c',R\mathbf k+R\mathbf Q}c_{v',R\mathbf k}|0\rangle .$$

For $R$ in the little group, the electron momentum is $R\mathbf k+\mathbf Q+\mathbf G$, which the periodic gauge identifies with $R\mathbf k+\mathbf Q$. The result is again an exciton state of momentum $\mathbf Q$. The coefficient of the pair with hole label $R\mathbf k$ is the new amplitude.

Treat $A(\mathbf k)$ as a matrix with rows $c$ and columns $v$. Since $D_{v'v}^*=(D^\dagger)_{vv'}$, the new amplitude is

$$\boxed{A'(R\mathbf k)=D_c^{\mathbf k+\mathbf Q}(R)\,A(\mathbf k)\,D_v^{\mathbf k}(R)^\dagger}$$

I call this linear map $T(R)$, so $A'=T(R)A$.

**Q:** You got the conjugate from operator conventions. Can it be seen in a function of two positions?

**A:** Yes. The pair function is

$$\Psi(\mathbf r_e,\mathbf r_h)=\sum_{\mathbf k cv}A_{cv}(\mathbf k)\,
\psi_{c,\mathbf k+\mathbf Q}(\mathbf r_e)\,\psi^*_{v\mathbf k}(\mathbf r_h).$$

A rotation moves both positions: $\Psi'(\mathbf r_e,\mathbf r_h)=\Psi(R^{-1}\mathbf r_e,R^{-1}\mathbf r_h)$. The first Bloch function then produces $D_c$. The second stands under a complex conjugate and produces $D_v^*$.

The numerical check compares the two routes on random amplitudes of unit norm, in a randomly chosen gauge. It moves the sites and orbitals of $\Psi$ directly, and separately builds $\Psi$ from $T(R)A$. The norm of the difference is at most $2.4\times10^{-15}$.

**Q:** The matrices $D^{\mathbf k}$ change with $\mathbf k$ and depend on the gauge. Do the maps $T(R)$ still multiply like the group?

**A:** They do. Apply $U_RU_S=U_{RS}$ to $\psi_{n\mathbf k}$. The operation $S$ takes $\mathbf k$ to $S\mathbf k$, and $R$ acts from there, so

$$D^{S\mathbf k}(R)\,D^{\mathbf k}(S)=D^{\mathbf k}(RS).$$

Now apply $T(S)$ and then $T(R)$. The amplitude found at $RS\mathbf k$ is

$$D_c^{S\mathbf k+\mathbf Q}(R)D_c^{\mathbf k+\mathbf Q}(S)\,A(\mathbf k)\,
D_v^{\mathbf k}(S)^\dagger D_v^{S\mathbf k}(R)^\dagger
=D_c^{\mathbf k+\mathbf Q}(RS)\,A(\mathbf k)\,D_v^{\mathbf k}(RS)^\dagger .$$

I used $S(\mathbf k+\mathbf Q)=S\mathbf k+\mathbf Q$ up to a reciprocal lattice vector. Thus $T(R)T(S)=T(RS)$. The map is also unitary, because at each $\mathbf k$

$$\mathrm{Tr}\,(D_cAD_v^\dagger)^\dagger(D_cAD_v^\dagger)
=\mathrm{Tr}\,D_vA^\dagger D_c^\dagger D_cAD_v^\dagger=\mathrm{Tr}\,A^\dagger A .$$

With spin–orbit coupling, a product of two spinor operations can acquire a sign. That sign enters once through $D_c$ and once through $D_v^*$, and its square is one. The exciton therefore has an ordinary representation even when its electron and hole do not.

**Q:** A representation on amplitudes is useful only if the Bethe–Salpeter Hamiltonian respects it. The screened interaction is not part of the bare many-electron Hamiltonian. Why should it commute?

**A:** It commutes if the ingredients are invariant, and this can be shown from the energy. Take spin singlets without spin–orbit coupling and a static screened interaction $W$. The expectation value of the exciton Hamiltonian $H_{\mathbf Q}$ is

$$\begin{aligned}
\langle A|H_{\mathbf Q}|A\rangle={}&\langle\Psi|h_e-h_h|\Psi\rangle
-\iint W(\mathbf r,\mathbf r')|\Psi(\mathbf r,\mathbf r')|^2\\
&+2\iint \Psi^*(\mathbf r,\mathbf r)\,v(\mathbf r,\mathbf r')\,\Psi(\mathbf r',\mathbf r').
\end{aligned}$$

Here $h_e$ acts on the electron coordinate. The operator $h_h$ acts on the conjugated valence function and returns the valence energy, so the first term is the energy of a free pair. The second is the screened attraction, and the third is the exchange interaction $v$.

The factor 2 arises from the singlet combination of two spin channels, each with amplitude $1/\sqrt2$. Exchange connects every channel with every channel and gives $4\times\tfrac12=2$. The attraction acts within each channel and gives $2\times\tfrac12=1$.

Replace $\Psi$ by the rotated function and change variables to $\mathbf r=R\mathbf s$, $\mathbf r'=R\mathbf s'$. If $W(R\mathbf s,R\mathbf s')=W(\mathbf s,\mathbf s')$, the attraction is unchanged. The same substitution leaves the exchange unchanged, because the two arguments of each $\Psi$ coincide before and after the rotation. The first term is unchanged because $h$ commutes with $U_R$. Therefore

$$\langle A|T(R)^\dagger H_{\mathbf Q}T(R)-H_{\mathbf Q}|A\rangle=0\quad\text{for every }A.$$

The operator in the middle is Hermitian. Choosing $A$ to be any of its eigenvectors shows that each eigenvalue is zero, so the operator vanishes. Multiplying by $T(R)$ from the left gives $H_{\mathbf Q}T(R)=T(R)H_{\mathbf Q}$.

In a computation, the $\mathbf k$ grid must also be closed under the little group, and neither band set may cut a multiplet. If one of these conditions is broken, the commutator need not vanish and the labels can become approximate.

**Q:** I was promised a product of envelope, conduction and valence representations. Your boxed law has a different pair of matrices at every $\mathbf k$. That is not a product.

**A:** You are right, and in that form it is not one. A product follows if the matrices $D_c$ and $D_v$ are the same at all $\mathbf k$. The gauge freedom can sometimes supply them.

Let $u(\mathbf k)$ be the matrix whose columns are the orbital coefficients of a band set, and let $P(\mathbf k)=u u^\dagger$ project onto that set. Since the orbitals sit on lattice points, a rotation acts on the coefficients by a constant unitary matrix $O$, and

$$O\,P(\mathbf k)\,O^\dagger=P(R\mathbf k).$$

Choose as many trial orbitals as there are bands in the set, and place them in the orthonormal columns of a matrix $t$. Let them rotate among themselves, $Ot=tB$ with $B$ constant and unitary. Project them and restore orthonormality:

$$w(\mathbf k)=P(\mathbf k)\,t\,M(\mathbf k)^{-1/2},\qquad M(\mathbf k)=t^\dagger P(\mathbf k)\,t .$$

**Q:** Orthonormalizing mixes the columns differently at each $\mathbf k$. Doesn't that spoil the rotation property?

**A:** It would if the mixing were arbitrary. The inverse square root has the property needed. From $Ot=tB$ follows $O^\dagger t=tB^\dagger$, and therefore

$$M(R\mathbf k)=t^\dagger OP(\mathbf k)O^\dagger t=B\,M(\mathbf k)\,B^\dagger .$$

A function of a Hermitian matrix follows a unitary change of basis. This gives $M(R\mathbf k)^{-1/2}=BM(\mathbf k)^{-1/2}B^\dagger$, or $BM(\mathbf k)^{-1/2}=M(R\mathbf k)^{-1/2}B$. Now rotate the frame:

$$\begin{aligned}
O\,w(\mathbf k)&=P(R\mathbf k)\,Ot\,M(\mathbf k)^{-1/2}
=P(R\mathbf k)\,t\,B\,M(\mathbf k)^{-1/2}\\
&=P(R\mathbf k)\,t\,M(R\mathbf k)^{-1/2}B=w(R\mathbf k)\,B .
\end{aligned}$$

In this frame $D^{\mathbf k}(R)=B(R)$ for every $\mathbf k$. The construction requires $M(\mathbf k)$ to be invertible everywhere. If it is singular somewhere, these trial orbitals fail and others may be tried. If no symmetric frame exists, the boxed law still holds, but the global product is no longer guaranteed.

**Q:** And when the frame does exist, what exactly is the envelope?

**A:** It is the amplitude in that frame, $F(\mathbf k)=w_c(\mathbf k+\mathbf Q)^\dagger u_c(\mathbf k+\mathbf Q)\,A(\mathbf k)\,u_v(\mathbf k)^\dagger w_v(\mathbf k)$. It transforms as $F'(R\mathbf k)=B_c(R)F(\mathbf k)B_v(R)^\dagger$, which means

$$T(R)=T_{\rm env}(R)\otimes B_c(R)\otimes B_v(R)^*,\qquad
(T_{\rm env}(R)f)(R\mathbf k)=f(\mathbf k).$$

The envelope factor moves values from one grid point to another. Only points that stay in place contribute to its trace. With $n_{\rm fix}(R)$ the number of grid points obeying $R\mathbf k=\mathbf k$ up to $\mathbf G$, the character is

$$\chi(R)=n_{\rm fix}(R)\,\chi_c(R)\,\chi_v(R)^* .$$

**Q:** Suppose I know only the band symmetries at one extremum $\mathbf k_0$. May I multiply those?

**A:** You may if the little group leaves $\mathbf k_0$ in place and the amplitude is concentrated near it. Then $\mathbf k_0+\mathbf Q$ is also left in place. Use the band states at $\mathbf k_0$ as trial orbitals for the valence set, and those at $\mathbf k_0+\mathbf Q$ for the conduction set. At its own extremum each $M$ is the unit matrix, and by continuity it stays invertible nearby. The local frame thus carries the band-edge representations. These supply the factors $B_c$ and $B_v^*$ only. The envelope factor remains. If the envelope is fully symmetric, the product of the two band-edge representations gives the exciton label, or the list of possible labels when that product is reducible. Any other envelope can change the label. In the model below the band product at $\mathbf Q=0$ is $B_1\otimes E=E$, yet the third level there is $A_2$, which needs an envelope of type $E$.

If an operation moves $\mathbf k_0$ to an equivalent valley, the envelope must include all the valleys. An operation that moves every valley then has zero character on this set, whatever the band-edge characters are.

## From projectors to labelled eigenvectors

**Q:** Before you label anything, remind me what the symbols stand for.

**A:** The amplitude $A(\mathbf k)$ has conduction rows and valence columns, with the electron at $\mathbf k+\mathbf Q$ and the missing electron at $\mathbf k$. An operation $R$ of the little group $G_{\mathbf Q}$ acts by

$$(T(R)A)(R\mathbf k)=D_c^{\mathbf k+\mathbf Q}(R)A(\mathbf k)D_v^{\mathbf k}(R)^\dagger .$$

These maps are unitary, multiply like the group and commute with $H_{\mathbf Q}$. In a symmetric frame the amplitude is the envelope $F(\mathbf k)$, and the character of $T(R)$ is $n_{\rm fix}\chi_c\chi_v^*$, with $n_{\rm fix}$ the number of grid points left in place.

**Q:** A diagonalization routine returns an arbitrary mixture inside a degenerate level. How can a projector recover a label from that?

**A:** It averages over the group with the matrices of an irreducible representation $\mu$ of dimension $d_\mu$:

$$P^\mu_{ij}=\frac{d_\mu}{|G_{\mathbf Q}|}\sum_R D^\mu_{ij}(R)^*\,T(R).$$

To see what this does, we need the sum of products of matrix elements. Take unitary irreducible matrices and any matrix $Z$, and form $X=\sum_RD^\nu(R)ZD^\mu(R)^\dagger$. Relabelling the sum gives $D^\nu(S)X=XD^\mu(S)$. The null space and the range of $X$ are therefore invariant subspaces. By irreducibility, $X$ is either zero or invertible, and it must be zero if $\mu$ and $\nu$ are inequivalent.

For $\mu=\nu$, let $\lambda$ be an eigenvalue of $X$. The matrix $X-\lambda$ has the same commutation property and is not invertible, so it is zero. Its trace fixes $\lambda d_\mu=|G_{\mathbf Q}|\,\mathrm{Tr}Z$. Let $Z$ have a single nonzero element, equal to one, in row $l$ and column $j$. Then

$$\sum_RD^\nu_{ml}(R)D^\mu_{ij}(R)^*=\frac{|G_{\mathbf Q}|}{d_\mu}\,\delta_{\mu\nu}\delta_{mi}\delta_{lj}.$$

A set of partners obeys $T(R)|\nu l\rangle=\sum_m|\nu m\rangle D^\nu_{ml}(R)$. Applying the projector gives

$$P^\mu_{ij}|\nu l\rangle=\delta_{\mu\nu}\delta_{lj}|\mu i\rangle .$$

The diagonal operator $P^\mu_{jj}$ keeps partner $j$ and removes the rest. The operator $P^\mu_{ij}$ turns partner $j$ into partner $i$ with the phase fixed by the chosen matrices.

We now have the law by which a symmetry operation acts on an exciton amplitude, and projectors that pick out the partners of each irreducible representation. It remains to name whole levels from traces and to test the labels on a model square lattice.
